# Depolarisation of a dipole monolayer: the Topping formula

## 1. Premises and conventions

- SI units. $e>0$ is the elementary charge. The polarisability $\alpha$ (induced moment divided by field) is expressed as a volume, $\alpha'=\alpha/(4\pi\varepsilon_0)$.
- Identical molecules sit on an infinite lattice in the plane $z=0$, square or triangular, with $n$ sites per unit area. The axis $\hat z$ points from the substrate to the vacuum.
- Each molecule is a point dipole with a linear, isotropic, static polarisability.
- An isolated adsorbed molecule carries the moment $p_0\hat z$. This includes the charge that it displaces in the substrate. $p_0>0$ means that the positive end points outward.
- The substrate enters through $p_0$ alone. Image fields of the neighbours' moments are left out of the coupling.
- $\mathbf E_0$ is a uniform applied field at the sites, without the field of the layer's own dipoles.

A dipole $\mathbf p_j$ produces, at a separation $\mathbf r=r\hat r$, the field

$$\mathbf E=\frac{1}{4\pi\varepsilon_0}\,\frac{3\hat r(\hat r\cdot\mathbf p_j)-\mathbf p_j}{r^3}.$$

The moment at site $i$ is therefore

$$\mathbf p_i=p_0\hat z+\alpha\mathbf E_0+\alpha'\sum_{j\ne i}\frac{3\hat r_{ij}(\hat r_{ij}\cdot\mathbf p_j)-\mathbf p_j}{r_{ij}^3}.\qquad(1)$$

## 2. The lattice sum and uniform moments

Define

$$S=\sum_{j\ne i}\frac{1}{r_{ij}^3}.$$

All sites of the lattice are equivalent, so $S$ does not depend on $i$. At large $r$ a ring of width $dr$ holds on average $2\pi n r\,dr$ sites, and $\int^\infty r\,dr/r^3$ converges. The sum thus converges absolutely, and the order of summation does not matter.

**Uniqueness.** Let $\mathbf d_i$ be the difference of two bounded solutions of (1). The source terms cancel:

$$\mathbf d_i=\alpha'\sum_{j\ne i}\frac{3\hat r_{ij}(\hat r_{ij}\cdot\mathbf d_j)-\mathbf d_j}{r_{ij}^3}.$$

The matrix $3\hat r\hat r^{T}-1$ has eigenvalues $2,-1,-1$, so each numerator is at most $2|\mathbf d_j|$ long. Hence

$$\sup_i|\mathbf d_i|\le 2\alpha' S\,\sup_j|\mathbf d_j|.$$

If

$$2\alpha' S<1,\qquad(2)$$

this forces $\mathbf d_i=0$. Condition (2) is a premise from here on. A solution with equal moments on all sites is then the one bounded solution.

## 3. Normal moments

Set $\mathbf E_0=0$ and try $\mathbf p_i=p\hat z$. Every separation lies in the plane, so $\hat r_{ij}\cdot\hat z=0$. Each neighbour contributes a field opposite to its moment:

$$E_z=-\frac{p}{4\pi\varepsilon_0}\sum_{j\ne i}\frac1{r_{ij}^3}=-\frac{Sp}{4\pi\varepsilon_0}.$$

Equation (1) becomes

$$p=p_0-\alpha' S\,p\quad\Longrightarrow\quad p=\frac{p_0}{1+\alpha' S}.\qquad(3)$$

The trial form satisfies (1) at each site, so it is the solution.

## 4. Geometry: $S=Fn^{3/2}$

Measure lengths in units of $n^{-1/2}$, so that $r_{ij}=n^{-1/2}\rho_{ij}$. Then

$$S=F\,n^{3/2},\qquad F=\sum_{j\ne i}\rho_{ij}^{-3}.$$

$F$ is a pure number fixed by the type of lattice. Let $b$ be the nearest-neighbour distance, and let a prime on a sum exclude $k=l=0$.

**Square.** The cell area is $b^2$, so $n^{3/2}=b^{-3}$ and

$$F_\square=\sum_{k,l}{}'\,(k^2+l^2)^{-3/2}.$$

**Triangular.** With lattice vectors at an angle $\pi/3$, $r^2=b^2(k^2+kl+l^2)$. The cell area is $\sqrt3\,b^2/2$, so $b^{-3}=(\sqrt3/2)^{3/2}n^{3/2}$ and

$$F_\triangle=\left(\frac{\sqrt3}{2}\right)^{3/2}T,\qquad T=\sum_{k,l}{}'\,(k^2+kl+l^2)^{-3/2}.$$

**Evaluation.** Group the terms by the integer value $N$ of the quadratic form. Two theorems of number theory count the integer pairs $(k,l)$ for $N\ge1$:

- $k^2+l^2=N$ has $4\sum_{d|N}\chi_4(d)$ solutions (Jacobi's two-square theorem). Here $\chi_4(d)=0,1,0,-1$ for $d\equiv0,1,2,3$ modulo 4.
- $k^2+kl+l^2=N$ has $6\sum_{d|N}\chi_3(d)$ solutions (the corresponding theorem for this form). Here $\chi_3(d)=0,1,-1$ for $d\equiv0,1,2$ modulo 3.

Write $N=dm$. The double series converges absolutely and factorises:

$$\sum_{N\ge1}N^{-3/2}\sum_{d|N}\chi(d)=\sum_{m\ge1}m^{-3/2}\sum_{d\ge1}\chi(d)d^{-3/2}=\zeta(3/2)\,L_\chi.$$

For $L_\chi$, use the Gamma integral with $\Gamma(3/2)=\sqrt\pi/2$ and the substitution $t=u^2$:

$$d^{-3/2}=\frac{2}{\sqrt\pi}\int_0^\infty t^{1/2}e^{-dt}\,dt=\frac{4}{\sqrt\pi}\int_0^\infty u^2e^{-du^2}\,du.$$

Sum and integral may be interchanged because $\sum_d d^{-3/2}$ converges. With $x=e^{-u^2}<1$, the geometric series give

$$\sum_d\chi_4(d)x^d=\frac{x-x^3}{1-x^4}=\frac{x}{1+x^2},\qquad \sum_d\chi_3(d)x^d=\frac{x-x^2}{1-x^3}=\frac{x}{1+x+x^2}.$$

Therefore

$$L_4=\frac4{\sqrt\pi}\int_0^\infty\frac{u^2e^{-u^2}\,du}{1+e^{-2u^2}},\qquad L_3=\frac4{\sqrt\pi}\int_0^\infty\frac{u^2e^{-u^2}\,du}{1+e^{-u^2}+e^{-2u^2}},$$

$$F_\square=4\,\zeta(3/2)\,L_4,\qquad F_\triangle=6\left(\frac{\sqrt3}{2}\right)^{3/2}\zeta(3/2)\,L_3.$$

| lattice | $F$ |
|---|---|
| square | 9.034 |
| triangular | 8.893 |

Equation (3) is now the **Topping formula**:

$$\boxed{\,p=\frac{p_0}{1+F\alpha' n^{3/2}}\,}\qquad(4)$$

## 5. Change of the work function

Average the charge density of the layer over the plane to obtain $\rho(z)$. It is localised in $z$, carries no net charge, and has the moment $\int z\rho\,dz=np$. The averaged field vanishes on both sides of the layer. Poisson's equation $\phi''=-\rho/\varepsilon_0$, integrated once from the substrate side, gives

$$\phi'(z)=-\frac{Q(z)}{\varepsilon_0},\qquad Q(z)=\int_{-\infty}^{z}\rho(z')\,dz'.$$

Integrate again, by parts. The boundary term $zQ$ vanishes at both ends:

$$\Delta\phi=-\frac1{\varepsilon_0}\int_{-\infty}^{\infty}Q\,dz=\frac1{\varepsilon_0}\int_{-\infty}^{\infty}z\rho\,dz=\frac{np}{\varepsilon_0}.$$

Assume that the Fermi level keeps its position relative to the averaged potential inside the substrate. An electron has the energy $-e\phi$, so the work function changes by $-e\Delta\phi$:

$$\boxed{\,\Delta\Phi=-\frac{e\,n\,p_0}{\varepsilon_0\,(1+F\alpha' n^{3/2})}\,}\qquad(5)$$

Outward moments lower the work function and inward moments raise it.

**Dependence on density.** Let $n$ vary at fixed $p_0$, $\alpha'$ and lattice type, and put $X=F\alpha' n^{3/2}$. Since $dX/dn=3X/(2n)$,

$$\frac{d}{dn}\,\frac{n}{1+X}=\frac{1+X-\tfrac32X}{(1+X)^2}=\frac{1-X/2}{(1+X)^2}.$$

Condition (2) reads $X<1/2$, so this slope is positive. For $p_0\neq0$, $|\Delta\Phi|$ grows with $n$, while the moment per molecule falls.

## 6. In-plane response

Apply $\mathbf E_0=E_0\hat x$ in the plane. Equation (1) is linear, and normal moments produce no in-plane field at the sites. The in-plane part can thus be treated separately. Try $\mathbf p_i=p_x\hat x$. A neighbour in the direction $\theta$ from $\hat x$ contributes

$$E_x=\frac{p_x}{4\pi\varepsilon_0}\frac{3\cos^2\theta-1}{r^3},\qquad E_y=\frac{p_x}{4\pi\varepsilon_0}\frac{3\cos\theta\sin\theta}{r^3}.$$

Rotations about a site sort its neighbours into sets of $q$ points at equal distance, with angles $\theta+2\pi k/q$ and $k=0,\dots,q-1$. Here $q=4$ for the square and $q=6$ for the triangular lattice. Use

$$\cos^2\theta=\tfrac12(1+\cos2\theta),\qquad \cos\theta\sin\theta=\tfrac12\sin2\theta.$$

Over one set, the terms in $2\theta$ form a geometric series with ratio $e^{4\pi i/q}\ne1$. The $q$-th power of this ratio is 1, so the series sums to zero. What remains is

$$\sum_{k=0}^{q-1}\left[3\cos^2\!\left(\theta+\frac{2\pi k}{q}\right)-1\right]=\frac q2,$$

which is $1/2$ per neighbour, and $E_y$ cancels. The neighbours' field is $+Sp_x/(8\pi\varepsilon_0)$, along the moment. Hence

$$p_x=\alpha E_0+\tfrac12\alpha' S\,p_x,$$

and the effective polarisability volume per molecule, $\alpha'_\parallel=p_x/(4\pi\varepsilon_0E_0)$, is

$$\boxed{\,\alpha'_\parallel=\frac{\alpha'}{1-\tfrac12F\alpha' n^{3/2}}\,}\qquad(6)$$

Under (2) the denominator exceeds $3/4$. For a normal applied field, the argument of section 3 with $p_0$ replaced by $\alpha E_0$ gives

$$\alpha'_\perp=\frac{\alpha'}{1+F\alpha' n^{3/2}}.$$

The layer weakens the normal response and enhances the in-plane response.

## 7. Illustration: a model CH$_4$ layer on graphite

**Structure.** The in-plane lattice constant of graphite is $a=$ 2.461 Å (300 K; compiled value, Wikipedia). The model assumes a triangular layer with one CH$_4$ molecule per three surface cells. A surface cell has the area $\sqrt3\,a^2/2$, so

$$b=\sqrt3\,a,\qquad n=\frac{2}{3\sqrt3\,a^2}.$$

This gives $b=$ 4.26 Å and $n=$ 6.36 nm$^{-2}$.

**Molecular parameters.** Assumed values are $\alpha'=$ 2.5 Å$^3$ and an outward moment $p_0=$ 0.05 D (debye).

**Coupling.** $X=F_\triangle\alpha' n^{3/2}=$ 0.356. Condition (2) requires $2X<1$, and $2X=$ 0.712 satisfies it.

| quantity | isolated-molecule value | in the layer |
|---|---|---|
| normal moment (D) | 0.05 | 0.0369 |
| $\Delta\Phi$ (meV) | −120 | −88.3 |
| normal polarisability volume (Å$^3$) | 2.5 | 1.84 |
| in-plane polarisability volume (Å$^3$) | 2.5 | 3.04 |

The middle entry for $\Delta\Phi$ is $-enp_0/\varepsilon_0$, the shift at the same density with each molecule keeping its isolated moment. In this model, mutual depolarisation reduces the magnitude of the work-function change by 26.3 per cent.